# Buried Gaussian implant under a reflecting surface: folded and cut starts: a numerical check

```python
"""
Diffusion of a buried Gaussian implant below a reflecting surface.

Result under test, for x >= 0, constant D and zero flux at x = 0:
  folded start: C = Q [G_v(x-R) + G_v(x+R)],  v = sigma^2 + 2 D t,
  where G_v is a normalized Gaussian of variance v. Its dose is always Q.
  cut start (Gaussian kept only at x >= 0): the two terms carry weights
  Phi(...), and the profile lies below the folded one by a dose Q*eps,
  eps = Phi(-R/sigma), at every time.
Symbols: Q dose, R projected range, sigma straggle, D diffusivity, t time.
Internal units: nm, s, nm^-2 for dose, nm^-3 for concentration.
Material parameters are rough typical values for boron in silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import erf, ndtr

KB_EV = constants.k / constants.e
PER_CM3 = 1e21            # 1 nm^-3 in cm^-3
CM2_TO_NM2 = 1e14         # 1 cm^2 in nm^2

# Inputs
R, SIGMA = 40.0, 20.0                     # nm
DOSE_CM2 = 1e13
Q = DOSE_CM2 / CM2_TO_NM2                 # nm^-2
TEMP = 1000.0 + constants.zero_Celsius    # K
TIME = 900.0                              # s
BACKGROUND = 1e16 / PER_CM3
B_PREF, B_ENERGY = 0.8, 3.5               # cm^2/s, eV
NI = 7e18 / PER_CM3                       # intrinsic carriers at 1000 C
OXIDE, SEGREGATION = 2.0, 0.3             # nm, C_silicon/C_oxide
TAIL_SHARE, TAIL_LENGTH = 0.1, 30.0       # channelled part, nm
SELF_PREF, SELF_ENERGY = 3e3, 5.0         # interstitial self-diffusion
SI_DENSITY = 5e22 / PER_CM3


def arrhenius(prefactor_cm2, energy, temperature):
    return prefactor_cm2 * CM2_TO_NM2 * np.exp(-energy / (KB_EV * temperature))


D = arrhenius(B_PREF, B_ENERGY, TEMP)
S2 = SIGMA**2
V_END = S2 + 2 * D * TIME
EPS = ndtr(-R / SIGMA)
DEPTH, STEP = 600.0, 0.5
x = np.arange(0.0, DEPTH + STEP / 2, STEP)


def gauss(u, variance):
    return np.exp(-u**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)


def folded(z, t):
    v = S2 + 2 * D * t
    return Q * (gauss(z - R, v) + gauss(z + R, v))


def cut(z, t):
    if t == 0:
        return Q * gauss(z - R, S2)
    tau = 2 * D * t
    v = S2 + tau
    scale = v * SIGMA * np.sqrt(tau / v)
    direct = gauss(z - R, v) * ndtr((R * tau + z * S2) / scale)
    image = gauss(z + R, v) * ndtr((R * tau - z * S2) / scale)
    return Q * (direct + image)


def hole_ratio(c, ni):
    return c / (2 * ni) + np.sqrt((c / (2 * ni))**2 + 1)


def evolve(start, duration, capacity=0.0, ni=None):
    """Finite volumes; capacity (nm) is a reservoir tied to the surface."""
    volume = np.full(x.size, STEP)
    volume[0] = STEP / 2 + capacity
    volume[-1] = STEP / 2
    c0 = start.copy()
    c0[0] *= (STEP / 2) / volume[0]

    def rate(t, c):
        drive = c if ni is None else c * hole_ratio(c, ni)
        inflow = D * np.diff(drive) / STEP
        change = np.zeros_like(c)
        change[:-1] += inflow
        change[1:] -= inflow
        return change / volume

    run = solve_ivp(rate, (0, duration), c0, method="LSODA",
                    t_eval=[duration], rtol=1e-8, atol=1e-13,
                    lband=1, uband=1)
    assert run.success
    return run.y[:, -1]


def junction(variance):
    def excess(z):
        return Q * (gauss(z - R, variance) + gauss(z + R, variance)) - BACKGROUND
    return brentq(excess, R, DEPTH)


def grid_junction(c):
    i = np.flatnonzero(c > BACKGROUND)[-1]
    share = np.log(c[i] / BACKGROUND) / np.log(c[i] / c[i + 1])
    return x[i] + share * STEP


def integral(f):
    return quad(f, 0, DEPTH, points=[R, 150.0], limit=300,
                epsabs=1e-13, epsrel=1e-11)[0]


# Symbolic check of the diffusion equation and the reflecting condition
X, T, A, S, K = sp.symbols("X T A S K", positive=True)
var = S**2 + 2 * K * T
direct_s = sp.exp(-(X - A)**2 / (2 * var)) / sp.sqrt(2 * sp.pi * var)
image_s = sp.exp(-(X + A)**2 / (2 * var)) / sp.sqrt(2 * sp.pi * var)
for term in (direct_s, image_s):
    residual = (sp.diff(term, T) - K * sp.diff(term, X, 2)) / term
    assert sp.simplify(residual) == 0
assert sp.simplify(sp.diff(direct_s + image_s, X).subs(X, 0)) == 0

# Both profiles against finite volumes
fv_error = {}
for name, law in (("folded", folded), ("cut", cut)):
    worst = 0.0
    for t in (60.0, TIME):
        numeric = evolve(law(x, 0.0), t)
        exact = law(x, t)
        worst = max(worst, np.max(np.abs(numeric - exact)) / np.max(exact))
    fv_error[name] = worst
    assert worst < 3e-4      # second-order grid error

# Cut profile against direct integration of the reflecting kernel
for t in (60.0, TIME):
    for z in (0.0, 15.0, 90.0):
        tau = 2 * D * t
        value = quad(lambda y: Q * gauss(y - R, S2)
                     * (gauss(z - y, tau) + gauss(z + y, tau)),
                     0, R + 12 * SIGMA, points=[R, z] if z > 0 else [R],
                     limit=300, epsabs=1e-14, epsrel=1e-11)[0]
        assert abs(value / cut(z, t) - 1) < 1e-8

# Dose, gap between the two starts, moments and image dose
for t in (1.0, 60.0, TIME):
    v = S2 + 2 * D * t
    assert abs(integral(lambda z: folded(z, t)) / Q - 1) < 1e-8
    assert np.all(folded(x, t) - cut(x, t) >= -1e-15)
    gap = integral(lambda z: folded(z, t) - cut(z, t))
    assert abs(gap / (Q * EPS) - 1) < 1e-6
    second = integral(lambda z: z**2 * folded(z, t)) / Q
    assert abs(second / (R**2 + v) - 1) < 1e-8
    mean = integral(lambda z: z * folded(z, t)) / Q
    mean_law = (R * erf(R / np.sqrt(2 * v))
                + np.sqrt(2 * v / np.pi) * np.exp(-R**2 / (2 * v)))
    assert abs(mean / mean_law - 1) < 1e-8
    image_part = integral(lambda z: gauss(z + R, v))
    assert abs(image_part / ndtr(-R / np.sqrt(v)) - 1) < 1e-7
mean_end, image_end = mean, image_part

# Equal-dose shape difference, as a share of Q
shape = {}
for t in (0.0, TIME):
    shape[t] = trapezoid(np.abs(folded(x, t) - cut(x, t) / (1 - EPS)), x) / Q
    assert shape[t] <= 2 * EPS + 1e-4    # grid quadrature error
assert shape[TIME] < shape[0.0]

# Decay of the squared norm, used for uniqueness
dt = 0.1
norm_rate = (integral(lambda z: folded(z, 300 + dt)**2)
             - integral(lambda z: folded(z, 300 - dt)**2)) / (2 * dt)
slope = np.gradient(folded(x, 300.0), STEP, edge_order=2)
assert abs(norm_rate / (-2 * D * trapezoid(slope**2, x)) - 1) < 1e-3

# Arrival of the maximum at the surface
T_PEAK = (R**2 - S2) / (2 * D)
v_half = S2 + D * T_PEAK
peak_half = brentq(lambda z: z - R * np.tanh(R * z / v_half), 1.0, R)
early = evolve(folded(x, 0.0), 0.5 * T_PEAK)
late = evolve(folded(x, 0.0), 1.2 * T_PEAK)
assert abs(x[np.argmax(early)] - peak_half) <= STEP
assert np.argmax(late) == 0

# Absorbing surface: minus sign and lost dose
odd_start = Q * (gauss(x - R, S2) - gauss(x + R, S2))
absorbed = evolve(odd_start, TIME, capacity=1e12)
kept = trapezoid(absorbed, x) / Q
kept_law = erf(R / np.sqrt(2 * V_END))
assert abs(kept / kept_law - 1) < 3e-4

# Hole-enhanced diffusion: neutrality and field factor
c_test = 2e18 / PER_CM3
p_test = NI * hole_ratio(c_test, NI)
assert abs((p_test - NI**2 / p_test) / c_test - 1) < 1e-10
dc = 1e-5 * c_test
numeric_factor = ((c_test + dc) * hole_ratio(c_test + dc, NI)
                  - (c_test - dc) * hole_ratio(c_test - dc, NI)) / (2 * dc)
field_factor = 1 + c_test / np.sqrt(c_test**2 + 4 * NI**2)
assert abs(numeric_factor / (p_test / NI * field_factor) - 1) < 1e-7

# Time-integrated interstitial excess for a sink at x = 0, unit diffusivity
for z in (20.0, 70.0):
    def excess_log(u):
        t = np.exp(u)
        return t * gauss(z - R, 2 * t) * -np.expm1(-z * R / t)
    total = quad(excess_log, 0, 60, limit=500, epsabs=1e-9)[0]
    assert abs(total / min(z, R) - 1) < 1e-6

# Size of neglected effects
xj = junction(V_END)
hole_run = evolve(folded(x, 0.0), TIME, ni=NI)
peak_start = np.max(folded(x, 0.0))
peak_ratio = hole_ratio(peak_start, NI)
peak_factor = peak_ratio * (1 + peak_start / np.sqrt(peak_start**2 + 4 * NI**2))
reservoir = OXIDE / SEGREGATION
oxide_run = evolve(folded(x, 0.0), TIME, capacity=reservoir)
oxide_loss = reservoir * oxide_run[0] / Q
tail = np.where(x >= R, np.exp(-(x - R) / TAIL_LENGTH), 0.0)
tail *= Q / trapezoid(tail, x)
tail_start = (1 - TAIL_SHARE) * folded(x, 0.0) + TAIL_SHARE * tail
tail_run = evolve(tail_start, TIME)
D_HOT = arrhenius(B_PREF, B_ENERGY, TEMP + 10)
xj_hot = junction(S2 + 2 * D_HOT * TIME)


def damage_dt(temperature):
    transport = SI_DENSITY * arrhenius(SELF_PREF, SELF_ENERGY, temperature)
    return arrhenius(B_PREF, B_ENERGY, temperature) * Q * R / transport


extra_1000 = damage_dt(TEMP)
extra_800 = damage_dt(800.0 + constants.zero_Celsius)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("range R", R, "nm")
show("straggle sigma", SIGMA, "nm")
show("nominal dose Q", DOSE_CM2, "cm^-2")
show("temperature", TEMP, "K", ".2f")
show("anneal time", TIME, "s")
show("donor background", BACKGROUND * PER_CM3, "cm^-3")
show("boron prefactor", B_PREF, "cm^2/s")
show("boron activation energy", B_ENERGY, "eV")
show("thermal energy kT", KB_EV * TEMP, "eV")
show("boron diffusivity D", D / CM2_TO_NM2, "cm^2/s")
show("2Dt", 2 * D * TIME, "nm^2")
show("final variance v", V_END, "nm^2")
show("final width sqrt(v)", np.sqrt(V_END), "nm")
show("initial maximum, folded", peak_start * PER_CM3, "cm^-3")
for t in (0.0, 60.0, TIME):
    show(f"surface conc. folded, {t:.0f} s", folded(0.0, t) * PER_CM3, "cm^-3")
    show(f"surface conc. cut, {t:.0f} s", cut(0.0, t) * PER_CM3, "cm^-3")
show("missing dose share eps, cut start", 100 * EPS, "%")
show("equal-dose difference, 0 s", 100 * shape[0.0], "% of Q")
show("equal-dose difference, 900 s", 100 * shape[TIME], "% of Q")
show("image share of dose, 900 s", 100 * image_end, "%")
show("mean depth, 900 s", mean_end, "nm")
show("rms depth, 900 s", np.sqrt(R**2 + V_END), "nm")
show("peak reaches surface at t*", T_PEAK, "s")
show("peak depth at t*/2", peak_half, "nm")
show("junction depth, 0 s", junction(S2), "nm")
show("junction depth, 900 s", xj, "nm")
show("final dose, absorbing surface (odd start holds less than Q)", 100 * kept_law, "% of Q")
show("grid deviation, folded", fv_error["folded"], "of maximum", ".1e")
show("grid deviation, cut", fv_error["cut"], "of maximum", ".1e")
show("intrinsic carriers", NI * PER_CM3, "cm^-3")
show("initial peak diffusivity factor", peak_factor)
show("hole effect: surface conc.", hole_run[0] * PER_CM3, "cm^-3")
show("hole effect: junction", grid_junction(hole_run), "nm")
show("oxide thickness", OXIDE, "nm")
show("segregation C_Si/C_oxide", SEGREGATION)
show("equilibrated oxide: uptake", 100 * oxide_loss, "% of Q")
show("equilibrated oxide: surface conc.", oxide_run[0] * PER_CM3, "cm^-3")
show("channelled share", 100 * TAIL_SHARE, "%")
show("channelled decay length", TAIL_LENGTH, "nm")
show("channelled tail: junction", grid_junction(tail_run), "nm")
show("10 K hotter: D change", 100 * (D_HOT / D - 1), "%")
show("10 K hotter: junction", xj_hot, "nm")
show("self-diffusion prefactor", SELF_PREF, "cm^2/s")
show("self-diffusion energy", SELF_ENERGY, "eV")
show("silicon atom density", SI_DENSITY * PER_CM3, "cm^-3")
show("thermal Dt", D * TIME, "nm^2")
show("damage Dt at 1000 C", extra_1000, "nm^2")
show("damage 1000 C: junction", junction(V_END + 2 * extra_1000), "nm")
show("damage Dt at 800 C", extra_800, "nm^2")
show("damage 800 C: junction", junction(V_END + 2 * extra_800), "nm")
print("finished without a failed check")
```

It prints:

```
range R: 40 nm
straggle sigma: 20 nm
nominal dose Q: 1e+13 cm^-2
temperature: 1273.15 K
anneal time: 900 s
donor background: 1e+16 cm^-3
boron prefactor: 0.8 cm^2/s
boron activation energy: 3.5 eV
thermal energy kT: 0.1097 eV
boron diffusivity D: 1.118e-14 cm^2/s
2Dt: 2012 nm^2
final variance v: 2412 nm^2
final width sqrt(v): 49.11 nm
initial maximum, folded: 1.995e+18 cm^-3
surface conc. folded, 0 s: 5.399e+17 cm^-3
surface conc. cut, 0 s: 2.7e+17 cm^-3
surface conc. folded, 60 s: 7.72e+17 cm^-3
surface conc. cut, 60 s: 6.5e+17 cm^-3
surface conc. folded, 900 s: 1.166e+18 cm^-3
surface conc. cut, 900 s: 1.127e+18 cm^-3
missing dose share eps, cut start: 2.275 %
equal-dose difference, 0 s: 3.655 % of Q
equal-dose difference, 900 s: 0.8203 % of Q
image share of dose, 900 s: 20.77 %
mean depth, 900 s: 51.51 nm
rms depth, 900 s: 63.34 nm
peak reaches surface at t*: 536.8 s
peak depth at t*/2: 35.63 nm
junction depth, 0 s: 105.1 nm
junction depth, 900 s: 185.7 nm
final dose, absorbing surface (odd start holds less than Q): 58.46 % of Q
grid deviation, folded: 1.6e-05 of maximum
grid deviation, cut: 4.3e-05 of maximum
intrinsic carriers: 7e+18 cm^-3
initial peak diffusivity factor: 1.315
hole effect: surface conc.: 1.143e+18 cm^-3
hole effect: junction: 187.2 nm
oxide thickness: 2 nm
segregation C_Si/C_oxide: 0.3
equilibrated oxide: uptake: 6.888 % of Q
equilibrated oxide: surface conc.: 1.033e+18 cm^-3
channelled share: 10 %
channelled decay length: 30 nm
channelled tail: junction: 196.3 nm
10 K hotter: D change: 28.23 %
10 K hotter: junction: 200 nm
self-diffusion prefactor: 3000 cm^2/s
self-diffusion energy: 5 eV
silicon atom density: 5e+22 cm^-3
thermal Dt: 1006 nm^2
damage Dt at 1000 C: 18.49 nm^2
damage 1000 C: junction: 186.7 nm
damage Dt at 800 C: 236.3 nm^2
damage 800 C: junction: 197.7 nm
finished without a failed check
```
